APPENDIX. SECOND-ORDER DOPPLER SHIFT AND HEAT CAPACITY

1. Statement and conventions

A nucleus of rest mass M sits on a lattice site and emits a photon without exchanging phonons. Let E₀ be the difference in rest energy between its two nuclear levels, and let E be the photon energy received by a detector at rest relative to the crystal. The relative shift is δ = (E − E₀)/E₀. Angular brackets denote thermal means, v is the velocity of the nucleus, K = Mv²/2 its kinetic energy and k the Boltzmann constant. To leading order in 1/c²,

δ = −⟨v²⟩/2c² = −⟨K⟩/Mc².   (1)

In a harmonic crystal of identical atoms on equivalent sites, with heat capacity C per atom at constant volume,

dδ/dT = −C/(2Mc²).   (2)

If the spectrum has the Debye form with Debye temperature Θ, then

δ → −9kΘ/(16Mc²) for T → 0,   (3)

δ = −(3kT/2Mc²)[1 + Θ²/(20T²) + …] at high T.   (4)

For an impurity, such as ⁵⁷Fe in aluminium, C in (2) is replaced by a local heat capacity, defined in section 2.

The crystal has N atoms with masses Mᵢ and periodic boundaries. The emitting atom has index 0, so M₀ = M. Equal weak springs tie the atoms to their sites, so that every mode frequency ωₛ is positive. At the end N goes to infinity and the spring strength to zero. The matrix of force constants is Φ, and the dynamical matrix D has the blocks Dᵢⱼ = Φᵢⱼ/√(MᵢMⱼ). Its eigenvalues are ωₛ².

2. First derivation: time dilation and a sum over modes

Step 1: the mean frequency. Treat the nucleus as a clock on a trajectory u(t) about its site. Its phase advances as ω₀ = E₀/ħ times its proper time τ, where

dτ = √(1 − v²/c²) dt.

A wavefront emitted at time t reaches a distant detector in the direction n at

t′ = t + constant − n·u(t)/c.

Over a long interval the displacement u stays bounded, while the elapsed time grows. The term n·u/c therefore drops out of the mean rate at which cycles arrive, and with it the first-order Doppler shift. The mean frequency is

ω̄ = ω₀⟨√(1 − v²/c²)⟩ = ω₀(1 − ⟨v²⟩/2c²)

to order 1/c².

The received amplitude is a carrier at ω̄ multiplied by a factor exp(−iω̄ n·u/c), provided that the fluctuations of v² average out during emission. The constant Fourier part of this factor gives the line without phonon exchange, at ω̄. The other parts give sidebands displaced by lattice frequencies. Hence δ = −⟨v²⟩/2c², which is (1).

Step 2: the kinetic energy of one atom. Let eₛ be the normalised eigenvectors of D and Qₛ the normal coordinates. The velocity component α of the emitting atom obeys

√M v_α = Σₛ eₛ(0α) dQₛ/dt.

Different modes are uncorrelated in thermal equilibrium. In each mode the mean kinetic energy is half of the mean energy

ε(ω) = (ħω/2) coth(ħω/2kT).

It follows that

⟨K⟩ = ½ Σₛ wₛ ε(ωₛ), with wₛ = Σ_α |eₛ(0α)|².   (5)

Completeness of the eigenvectors gives Σₛ wₛ = 3.

Step 3: the heat capacity. Define a local vibrational energy and a local heat capacity by

E_loc = Σₛ wₛ ε(ωₛ) = 2⟨K⟩ and C_loc = dE_loc/dT.

The weights wₛ do not depend on temperature, because the force constants are fixed. Equations (1) and (5) then give

δ = −E_loc/(2Mc²) and dδ/dT = −C_loc/(2Mc²).   (6)

Now let all atoms be identical and all sites equivalent. The weights of one mode, summed over all atoms, give 1. Summing E_loc over the atoms therefore gives the total vibrational energy U. Since each atom has the same share, E_loc = U/N and C_loc = C. This proves (2).

Step 4: the Debye limits. Let ħω_D = kΘ. The Debye spectrum per atom is

G(ω) = 9ω²/ω_D³ for 0 < ω < ω_D,

and its integral is 3. The energy per atom is the integral of G(ω)ε(ω). With y = ħω/2kT, the heat capacity per atom is the integral of G(ω) k y²/sinh²y.

At T = 0, ε = ħω/2, and the energy per atom is

∫ G(ω)(ħω/2) dω = 9ħω_D/8 = 9kΘ/8.

Division by −2Mc² gives (3).

At high temperature, y coth y = 1 + y²/3 + …, so that

ε(ω) = kT[1 + (ħω)²/(12k²T²) + …].

The mean of ω² over the Debye spectrum is 3ω_D²/5. The energy per atom is therefore 3kT[1 + Θ²/(20T²) + …], and division by −2Mc² gives (4). The series in y converges for y < π, which for all modes of the Debye spectrum means T > Θ/2π.

3. Second derivation: change of mass and free energy

Step 1: the energy balance. This route uses no trajectory and no Doppler formula. Before emission the nucleus has the mass M + μ, with μ = E₀/c²; after emission it has the mass M. The crystal thus has slightly different vibrational levels before and after. Let 𝓔ₙ(M) be the level with a given set n of phonon numbers. Emission without phonon exchange leaves n unchanged, and energy conservation gives

E = E₀ + 𝓔ₙ(M + μ) − 𝓔ₙ(M).

The recoil energy of the crystal as a whole is inversely proportional to the crystal's mass and vanishes as N → ∞. To first order in μ,

δ = (1/c²) ∂𝓔ₙ/∂M₀,

where the derivative changes the mass of the emitting atom alone.

Step 2: the thermal mean. The levels are 𝓔ₙ = Σₛ ħωₛ(nₛ + ½), and the free energy of the crystal is

F = kT Σₛ ln[2 sinh(ħωₛ/2kT)].

The derivative of F with respect to ωₛ is (ħ/2) coth(ħωₛ/2kT), which is the thermal mean of ħ(nₛ + ½). The mean of ∂𝓔ₙ/∂M₀ is therefore ∂F/∂M₀ at fixed temperature, and the mean shift is

δ = (1/c²) ∂F/∂M₀.   (7)

The mass enters the Hamiltonian through p²/2M, where p is the momentum of the emitting atom. The Hellmann–Feynman theorem therefore gives ∂F/∂M₀ = −⟨p²⟩/2M² = −⟨K⟩/M, and (7) becomes (1).

Step 3: the heat capacity from scaling. Let all atoms have the common mass M. Then D = Φ/M, and each ωₛ is a constant divided by √M. The free energy has the form

F = T f(z), with z = T√M.

Differentiation gives

T ∂F/∂T = F + T z f′(z) and M ∂F/∂M = ½ T z f′(z),

where ∂F/∂M changes all masses together. Eliminating f′ and using the entropy S = −∂F/∂T, one finds

M ∂F/∂M = ½(T ∂F/∂T − F) = −½(F + TS) = −U/2.

On equivalent sites each of the N masses contributes equally to this derivative. Hence M ∂F/∂M₀ = −U/(2N), and (7) gives

δ = −U/(2NMc²).

Its temperature derivative is (2). This step needs neither eigenvectors nor a particular form of the spectrum.

Step 4: the high-temperature limit from a determinant and a trace. For small y, ln(2 sinh y) = ln(2y) + y²/6 + …. The free energy becomes

F = kT[½ ln det D + 3N ln(ħ/kT)] + (ħ²/24kT) Tr D + ….

Both matrix functions show their mass dependence openly:

det D = det Φ / Πᵢ Mᵢ³ and Tr D = Σᵢ Tr Φᵢᵢ/Mᵢ.

Differentiating with respect to M₀ and inserting the result in (7) gives

δ = −(3kT/2Mc²)[1 + ħ² Tr Φ₀₀/(36k²T²M) + …].   (8)

This holds for an impurity as well as for a host atom. In the crystal of identical atoms, Tr Φ₀₀/M = Tr D/N, which is the sum of ωₛ² per atom. For the Debye spectrum it equals 9ω_D²/5, and (8) becomes (4).

Step 5: the zero-point limit. At T = 0 the free energy is half the sum of all ħωₛ, or 9kΘ/8 per atom for the Debye spectrum. It scales as 1/√M when all masses change together. The derivative M ∂F/∂M₀ is therefore −½ times 9kΘ/8, and (7) gives (3).

4. What each route assumes

Both routes assume thermal equilibrium, fixed harmonic force constants, emission without phonon exchange and an expansion to leading order in 1/c². Equation (2) further requires identical atoms on equivalent sites, and (3) and (4) require the Debye spectrum.

The first route assumes that the emitter can be treated as a clock on a trajectory, and that v² averages to its thermal mean during emission. It then replaces the classical mean of v² by the quantum thermal mean.

The second route assumes the equivalence of mass and energy, E₀ ≪ Mc², and the same interatomic potential in both nuclear levels. It identifies the line position with the thermal mean over the phonon numbers.

The two routes agree mode by mode. Let P project onto the emitting atom. From the definition of D,

M₀ ∂D/∂M₀ = −½(PD + DP).

Taking the expectation value in eₛ, with modes of equal frequency chosen so that this matrix is diagonal among them, gives

M₀ ∂ωₛ/∂M₀ = −½ wₛωₛ.   (9)

Inserted in ∂F/∂M₀, this reproduces the weighted sum (5).

5. Iron-57 in aluminium

Consider one ⁵⁷Fe atom of mass M = 56.935 amu in aluminium, whose atoms have the mass M_h = 26.982 amu. The model assumes that the substitution leaves all force constants unchanged and that the pure host has a Debye spectrum with Θ = 428 K (compiled value, Wikipedia). The numbers below belong to this model.

The host fixes the force constants at the site: Tr Φ₀₀ = 9M_hω_D²/5. Equation (8) then gives

δ = −(3kT/2Mc²)[1 + (M_h/M)Θ²/(20T²) + …],   (10)

and, by (6),

C_loc = 3k[1 − (M_h/M)Θ²/(20T²) + …].   (11)

The impurity is heavier than the host atom it replaces, and by (9) a larger mass raises no mode frequency. The series therefore converge for T > Θ/2π, here 68.1 K.

The product cδ expresses the shift as a velocity, negative for a lowered photon energy. To the order written in (10) and (11), at T = 300 K:

cδ = −0.230 mm/s
c dδ/dT = −6.95 × 10⁻⁴ mm/(s K)
C_loc/3k = 0.952
C/3k of the host = 0.898

Using the host's heat capacity in place of C_loc would make the slope −6.56 × 10⁻⁴ mm/(s K), which is too small in magnitude. The heavier atom has the lower mean square frequency, so its local heat capacity lies closer to 3k at this order.

At T = 0, (6) gives δ = −(ħ/4Mc²) Σₛ wₛωₛ. The diagonal block of D gives Σₛ wₛωₛ² = Tr Φ₀₀/M. Since the weights add up to 3, the Cauchy–Schwarz inequality yields

|δ| ≤ (3kΘ/4Mc²) √(3M_h/5M) at T = 0.

In velocity units this upper bound is 0.0834 mm/s.